# Surface-Diffusion Smoothing of a Corrugated Metal Film: The Fourth-Power Law, part 2

A ripple on a metal film decays as atoms diffuse along the surface from crest to trough. How far can the small-slope decay law be trusted?

The solid fills $z<h(x,t)$, uniform along $y$; subscripts $x$ and $t$ on $h$ denote derivatives. The surface energy $\gamma$ is so far independent of orientation, and the solid unstressed. The slope enters through

$$\frac{\partial}{\partial x}\frac{h_x}{\sqrt{1+h_x^2}}
=\frac{h_{xx}}{(1+h_x^2)^{1/2}}-\frac{h_x^2h_{xx}}{(1+h_x^2)^{3/2}}
=\frac{h_{xx}}{(1+h_x^2)^{3/2}}, \tag{3}$$

and the curvature $\kappa$ is minus this quantity, positive on a crest. With $\Omega$ the volume per atom, the chemical potential relative to a flat surface is $\mu=\Omega\gamma\kappa$. The adatom density, $c_0$ on a flat surface, is

$$c=c_0\,e^{\mu/k_BT}. \tag{6}$$

Diffusion follows the gradient of $c$ along the surface. Replacing the exponential by 1 in the resulting flux gives

$$h_t=B\,\frac{\partial}{\partial x}\!\left[\frac{1}{\sqrt{1+h_x^2}}\,\frac{\partial\kappa}{\partial x}\right],
\qquad
B=\frac{D_s\nu\gamma\Omega^2}{k_BT}, \tag{10}$$

where $D_s$ is the mass-transfer diffusivity and $\nu$ the density of surface sites. At small slope,

$$h_t=-B\,h_{xxxx}. \tag{11}$$

A ripple $h=a\cos kx$ of wavelength $\lambda=2\pi/k$ then decays as $e^{-\omega t}$, with $\omega=Bk^4$ and $\tau=1/\omega$.

The segment model is a numerical check: 192 heights per length $2\pi$, joined by straight segments. The potential comes from differentiating the total segment length with respect to each height; atoms flow along the segments, and the columns are balanced.

The example is a bare film 500 nm thick at 673 K ($k_BT=0.0580$ eV), with $\lambda=200$ nm, initial amplitude $a=5$ nm, $\gamma=1.5\ \mathrm{J/m^2}$, $\Omega=0.012\ \mathrm{nm^3}$ and $\nu=19.1\ \mathrm{nm^{-2}}$. The diffusivity has prefactor $10^{-7}\ \mathrm{m^2/s}$ and activation energy 0.90 eV, so $D_s=1.82\times10^4\ \mathrm{nm^2/s}$. Then $B=8.08\times10^3\ \mathrm{nm^4/s}$, $k=0.0314\ \mathrm{nm^{-1}}$, $\omega=7.87\times10^{-3}\ \mathrm{s^{-1}}$ and $\tau=127$ s.

### Finite slope

The largest slope is $\varepsilon=ak=0.157$. To find its effect, let $p=h_x=\tan\theta$. Equation (3) says that $\kappa=-\partial_x\sin\theta$, and (10) becomes

$$h_t=-B\,\partial_x\!\left[\cos\theta\;\partial_x^2\sin\theta\right],\quad
\cos\theta\simeq1-\frac{p^2}{2},\quad \sin\theta\simeq p-\frac{p^3}{2}. \tag{22}$$

To third order the bracket is $p_{xx}-\tfrac12(p^3)_{xx}-\tfrac12p^2p_{xx}$. Set $p=-\varepsilon\sin\phi$ with $\phi=kx$, and use $\sin^3\phi=(3\sin\phi-\sin3\phi)/4$:

$$\begin{aligned}
p_{xx}&=k^2\varepsilon\sin\phi,\\
(p^3)_{xx}&=\tfrac14k^2\varepsilon^3(3\sin\phi-9\sin3\phi),\\
p^2p_{xx}&=\tfrac14k^2\varepsilon^3(3\sin\phi-\sin3\phi).
\end{aligned} \tag{23}$$

The two cubic terms each contribute $-\tfrac38k^2\varepsilon^3\sin\phi$ to the first harmonic. The last derivative turns $\sin\phi$ into $k\cos\phi$, so

$$\frac{da}{dt}=-Bk^4a\left[1-\tfrac34(ak)^2\right]. \tag{24}$$

A third harmonic of order $\varepsilon^3$ also appears. It acts back on the first harmonic through cubic terms, at order $\varepsilon^5$, and is dropped here. In the segment model, the initial rates at $ak=0.1$ and $0.001$ give the coefficient 0.742 instead of 0.75. The relative difference, 1 per cent, has the size $(ak)^2$ expected of the next term.

With $b=(ak)^2$, equation (24) reads $\dot b=-2\omega b(1-\tfrac34b)$. Since

$$\frac{d}{dt}\ln\frac{b}{1-\frac34b}=\frac{\dot b}{b(1-\frac34b)}=-2\omega, \tag{25}$$

the quantity $b/(1-\tfrac34b)$ decays as $e^{-2\omega t}$. In the example the initial rate is 1.85 per cent below $\omega$. After the time $\tau$, the fraction of the amplitude left is 0.3709 by (25), 0.3709 in the full segment model, and 0.3679 by the linear law.

The exponential in (6) matters less. The largest value of $\mu/(k_BT)$ is $\eta=0.0096$. In the expansion of $e^{\eta\cos\phi}-1$, the cubic term $\eta^3\cos^3\phi/6$ adds $\eta^3/8$ to the first harmonic $\eta$. The relative change of the initial rate is $\eta^2/8=1.1\times10^{-5}$. The quadratic term produces a second harmonic, smaller than the first by a factor of order $\eta$. Its action back on the first harmonic is again of relative order $\eta^2$, so the effect on the decay remains negligible.

### Other paths for the atoms

Let the surface exchange atoms with its own vapour, held at the pressure $p_0$ that is in equilibrium with a flat surface, and let every arriving atom stick. The arriving flux is the gas density $p_0/(k_BT)$ times the one-sided mean velocity of atoms of mass $m$:

$$\Phi=\frac{p_0}{k_BT}\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}dv
=\frac{p_0}{\sqrt{2\pi mk_BT}}. \tag{26}$$

A surface at potential $\mu$ emits $\Phi e^{\mu/k_BT}$, so its net loss is $\Phi\mu/(k_BT)$ to first order. With $\mu=\Omega\gamma k^2h$ at small slope,

$$h_t=-\Omega\Phi\frac{\mu}{k_BT}
\quad\Longrightarrow\quad
\omega_{\rm vap}=\frac{\Phi\,\Omega^2\gamma}{k_BT}\,k^2. \tag{27}$$

No gradient and no divergence are involved, so two powers of $k$ are missing.

Atoms may also diffuse through the solid, with bulk diffusivity $D_b$. In a quasi-steady state without internal sources, $\nabla^2\mu=0$. The solution that matches the ripple and vanishes at depth is proportional to $e^{kz}\cos kx$, so $\partial_z\mu=k\mu$ at the surface. The solid contains $1/\Omega$ atoms per volume, and the upward flux is $-D_b\,\partial_z\mu/(\Omega k_BT)$. Multiplying by $\Omega$ gives

$$h_t=-\frac{D_b}{k_BT}\,k\mu
\quad\Longrightarrow\quad
\omega_{\rm bulk}=\frac{D_b\gamma\Omega}{k_BT}\,k^3. \tag{28}$$

For an assumed vapour pressure of $10^{-10}$ Torr and an atomic mass of 60 u, $\omega_{\rm vap}/\omega=5\times10^{-7}$. For an assumed $D_b=1.05\times10^{-20}\ \mathrm{m^2/s}$, $\omega_{\rm bulk}/\omega=8\times10^{-5}$. With these assumed values, neither path disturbs the fourth power at 200 nm. On a thick solid the first ratio grows as $\lambda^2$ and the second as $\lambda$, so the fourth power does not hold at all wavelengths. For the assumed pressure, the first ratio reaches 1 at $\lambda=200\ \mathrm{nm}/\sqrt{5.1\times10^{-7}}$, about 0.3 mm. This wavelength varies as $p_0^{-1/2}$ and is longer for a metal with a lower vapour pressure.

### Anisotropy and stress

If $\gamma$ depends smoothly on $\theta$, the energy per projected length is $\gamma(\theta)\sqrt{1+p^2}$. With $\theta\simeq p$, and with $\gamma$ and its angular derivatives taken at $\theta=0$,

$$\gamma(\theta)\sqrt{1+p^2}\simeq\gamma+\gamma'p+\tfrac12(\gamma+\gamma'')p^2. \tag{29}$$

The linear term integrates to zero over a period. The quadratic term shows that $\gamma+\gamma''$ replaces $\gamma$ in $B$. For $\gamma(\theta)=\gamma_0(1+e\cos4\theta)$, this is $\gamma_0(1+e-16e)=\gamma_0(1-15e)$. A variation with an amplitude of 1 per cent and its minimum at the flat orientation, $e=-0.01$, raises the rate by 15 per cent relative to constant $\gamma_0$. If the energy has a cusp at $\theta=0$, $\gamma''$ does not exist there and the derivation fails. Such a surface forms facets, and their decay needs a description in terms of steps. Low-index faces of metals commonly have such cusps at temperatures well below melting, so a strongly textured film at 673 K may not follow the fourth-power law.

At fixed $D_s$ and $\gamma$, the elastic energy of a stressed film lowers the rate, whether the stress is tensile or compressive. Let the flat film carry equal in-plane stresses $\sigma$, with Young's modulus $E$ and Poisson's ratio $\nu_P$. The change caused by the ripple follows from a stress function $\chi$, with $\delta\sigma_{xx}=\chi_{zz}$, $\sigma_{zz}=\chi_{xx}$ and $\sigma_{xz}=-\chi_{xz}$. The choice

$$\chi=Cz\,e^{kz}\cos kx \tag{30}$$

has the Laplacian $2kCe^{kz}\cos kx$, whose own Laplacian is zero, as elasticity requires. It gives $\sigma_{zz}=0$ at $z=0$. The surface normal is proportional to $(-h_x,1)$, so zero tangential force requires $\sigma_{xz}=\sigma h_x$. This reads $kC\sin kx=-\sigma ak\sin kx$, hence $C=-\sigma a$ and

$$\delta\sigma_{xx}=2kC\cos kx=-2\sigma kh. \tag{31}$$

Crests are relaxed and troughs are loaded. There is no extra strain along $y$, so $\delta\sigma_{yy}=\nu_P\,\delta\sigma_{xx}$. The energy density $w=(\sigma_{xx}^2+\sigma_{yy}^2-2\nu_P\sigma_{xx}\sigma_{yy})/(2E)$ changes by

$$\delta w=\frac{\sigma\,\delta\sigma_{xx}}{E}\left[1+\nu_P-\nu_P(1+\nu_P)\right]
=-\frac{2(1-\nu_P^2)\sigma^2k}{E}\,h. \tag{32}$$

An added atom takes up the strain energy $\Omega w$, so $\mu=\Omega(\gamma k^2h+\delta w)$ apart from a constant. The rate is multiplied by

$$1-\frac{2(1-\nu_P^2)\sigma^2}{E\gamma k}. \tag{33}$$

For $\sigma=200$ MPa, $E=120$ GPa and $\nu_P=0.35$, the reduction is 1.2 per cent. Strain may also change the activation energy of $D_s$, an effect left out here whose sign can depend on that of the stress. At the present strain, $\sigma(1-\nu_P)/E=0.0011$, a change of about 0.7 eV per unit strain would alter the rate by as much as the elastic energy does. Equation (33) assumes that the elastic constants are uniform to a depth of several times $1/k$. At wavelengths well above the film thickness, it therefore fails if the substrate is much stiffer or softer than the film.

### Grain boundaries

Where a grain boundary of energy $\gamma_b$ meets the surface at $x=0$, it pulls the surface down. The balance of forces, $\gamma_b=2\gamma\sin\theta$, fixes a slope $m\simeq\gamma_b/(2\gamma)$ at the root. By symmetry no atoms cross $x=0$, so $h_{xxx}=0$ there. Start from a flat surface and define $H(q,t)=\int_0^\infty h\cos qx\,dx$. Integrating by parts twice, and then twice again, gives

$$\int_0^\infty h_{xxxx}\cos qx\,dx=-q^2\!\int_0^\infty h_{xx}\cos qx\,dx=q^2m+q^4H. \tag{34}$$

Equation (11) becomes $H_t=-Bq^4H-Bmq^2$, with the solution $H=-(m/q^2)(1-e^{-Bq^4t})$. Inverting the transform at $x=0$, with $u=q(Bt)^{1/4}$,

$$h(0,t)=\frac2\pi\int_0^\infty H\,dq
=-\frac{2m}{\pi}(Bt)^{1/4}\int_0^\infty\frac{1-e^{-u^4}}{u^2}\,du. \tag{35}$$

Integration by parts turns the last integral into $4\int_0^\infty u^2e^{-u^4}du$, and the substitution $r=u^4$ turns this into $\int_0^\infty r^{-1/4}e^{-r}dr=\Gamma(3/4)$. The groove depth is therefore

$$d=\frac{2\,\Gamma(3/4)}{\pi}\,m(Bt)^{1/4}=0.780\,m(Bt)^{1/4}. \tag{36}$$

Take $\gamma_b=0.5\ \mathrm{J/m^2}$, so $m=0.167$. At $t=\tau$, $(Bt)^{1/4}=1/k=31.8$ nm, and $d=4.1$ nm. The ripple has by then fallen to 1.9 nm. The material removed from the groove forms a hump whose top is 73 nm from the boundary. Near a boundary the groove is thus deeper than the amplitude of the remaining ripple, and it goes on deepening while the ripple decays. Up to the time $\tau$, the single-ripple result describes the interior of a grain that is large compared with this distance. Later the groove spreads further while the ripple fades.

### The model beside a real film

The temperature corresponds to a back-end anneal near 400 °C, and the surface energy and atomic volume are of the size found in common interconnect metals. The thickness suits a blanket film or a thick wiring level, and is far above that of the finest lines. The diffusivity is the least certain input. An error of 0.1 eV in its activation energy, with the prefactor fixed, changes the rate by a factor of 5.6 and moves the decay time from 127 s to 23 s or 710 s. This outweighs the corrections estimated above for slope, for the elastic energy and for an anisotropy with an amplitude of 1 per cent. Real devices break the assumption of a clean, free surface. An oxide or a capping layer changes the barrier for motion and the energy of the interface. If its effect were a barrier higher by 0.1 eV, the time would be the 710 s just given; a rigid cap can prevent the change of shape altogether. A smoothing time measured on the actual surface, at the actual temperature, is therefore a better starting point than a calculated $B$. If it is the time to reach a given fraction of the initial amplitude, the fourth-power law then carries it to other wavelengths at the same temperature, provided that surface diffusion dominates, the surface is free and not faceted, the slopes are small and the ripple lies away from grain boundaries. The effect of the elastic energy must also be small at both wavelengths; by (33) it grows with wavelength. The numerical output below gives the values in full.

## Calculated quantities

```
MODEL TESTS
decay rate, k = 1 (B = 1): 0.9998
decay rate, k = 2 (B = 1): 15.9886
decay rate, k = 4 (B = 1): 255.2685
fitted exponent of k: 3.9981
finite-slope coefficient, at ak = 0.1: 0.7424
INPUTS (round, rough values)
temperature: 673 K
thermal energy: 0.05799 eV
surface energy: 1.50 J/m2
atomic volume: 0.0120 nm3
site density: 19.08 nm^-2
diffusion prefactor: 1.0e-07 m2/s
activation energy: 0.90 eV
wavelength: 200 nm
amplitude: 5.0 nm
film thickness: 500 nm
RESULTS
surface diffusivity: 1.8211e+04 nm2/s
wavevector k: 0.03142 nm^-1
B: 8.0766e+03 nm4/s = 8.0766e-33 m4/s
decay rate: 7.8673e-03 s^-1
rate from energy balance: 7.8670e-03 s^-1
decay time: 127.1 s
decay time, half wavelength: 7.94 s
decay time, double wavelength: 2034 s
anneal time: 1800 s
wavelength cut to 1/e in anneal: 388 nm
decay time at 373 K: 215 days
NEGLECTED EFFECTS
maximum slope ak: 0.1571
initial rate reduction by slope: 1.85 %
amplitude left after decay time, linear: 0.36788
same, full nonlinear model: 0.37090
same, cubic amplitude law: 0.37086
largest mu/(k_B T): 0.00956
its first-harmonic correction: 1.14e-05
anisotropy -0.01: rate factor 1.150
stress 200 MPa, modulus 120 GPa
Poisson ratio: 0.35
rate reduction by stress: 1.24 %
vapour pressure: 1.0e-10 Torr
vapour atom mass: 60 u
evaporation rate / surface rate: 5.10e-07
bulk diffusivity: 1.05e-20 m2/s
bulk rate / surface rate: 8.05e-05
boundary energy: 0.50 J/m2, slope 0.1667
groove depth coefficient: 0.7801
groove depth at decay time: 4.14 nm
groove hump distance: 73 nm
rate factor for 0.1 eV error: 5.61
quasi-steady ratio, upper bound: 4.38e-04
atomic spacing: 0.2289 nm, k*spacing: 0.00719
k*thickness: 15.71
```
